# Lanthanide spin polarisation and the separation of contact and pseudocontact shifts: test program

```python
"""
Lanthanide spin polarisation and separation of contact and pseudocontact shifts.

Results under test
  <Sz> = -(muB B / 3kT) s,   s = g(g-1)J(J+1)       (one level J)
  delta = F s + G C,         C proportional to g^2 X(4X-3) alpha_J
  delta/s = F + G (C/s),     delta/C = G + F (s/C)
Symbols
  L, S, J  quantum numbers of the Hund ground level; X = J(J+1)
  g        Lande factor with electron spin factor 2
  alpha_J  factor of 3Jz^2-J(J+1) replacing sum_i (3cos^2(theta_i)-1)
  a        axial crystal-field parameter, energy in cm^-1
  F, G     contact and pseudocontact factors of a nucleus, in ppm
  C        ion factor scaled to -100 for Dy
The tests use many-electron determinants, diagonalized Hamiltonians and
orientational quadrature, compared with the closed formulas.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.special import lpmv

MUB = const.physical_constants["Bohr magneton"][0]
GAMMA = const.physical_constants["proton gyromag. ratio"][0]
WAVENUMBER = const.h * const.c * 100.0       # joule per cm^-1
MUB_CM = MUB / WAVENUMBER                    # cm^-1 per tesla
K_CM = const.k / WAVENUMBER                  # cm^-1 per kelvin
TEMP = 300.0


def angular(j):
    """Return jx, jy, jz and the raising operator."""
    m = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return ((raising + raising.T) / 2, (raising - raising.T) / 2j,
            np.diag(m), raising)


def lande(L, S, J):
    if J == 0:
        return 1.0      # never matters: always multiplied by J(J+1) = 0
    X = J * (J + 1)
    return 1 + (X + S * (S + 1) - L * (L + 1)) / (2 * X)


def f_quadrupole(m):
    """Mean of 3cos^2(theta)-1 in the f orbital with projection m."""
    return 2 * (12 - 3 * m * m) / 45


def hund_ion(n):
    """Ground level of f^n and its ion factors."""
    ms = [3 - k % 7 for k in range(n)]
    L, S = float(sum(ms)), min(n, 14 - n) / 2
    J = abs(L - S) if n < 7 else L + S
    X, Y = J * (J + 1), L * (L + 1)
    g = lande(L, S, J)
    alpha = 0.0
    if L > 0 and J > 0:
        alpha_L = sum(f_quadrupole(m) for m in ms) / (L * (2 * L - 1))
        K = (X + Y - S * (S + 1)) / 2
        alpha = alpha_L * (6*K*K - 3*K - 2*X*Y) / (X * (4*X - 3))
    return dict(n=n, L=L, S=S, J=J, g=g, alpha=alpha,
                s=g * (g - 1) * X, raw=g * g * X * (4*X - 3) * alpha)


NAMES = {1: "Ce", 2: "Pr", 3: "Nd", 5: "Sm", 6: "Eu", 7: "Gd",
         8: "Tb", 9: "Dy", 10: "Ho", 11: "Er", 12: "Tm", 13: "Yb"}
IONS = {name: hund_ion(n) for n, name in NAMES.items()}
RAW_DY = abs(IONS["Dy"]["raw"])
for ion in IONS.values():
    ion["C"] = 100 * ion["raw"] / RAW_DY

# --- one-electron quadrupole by quadrature over the polar angle
nodes, weights = np.polynomial.legendre.leggauss(12)
for m in range(4):
    density = lpmv(m, 3, nodes) ** 2
    mean = (weights @ (density * (3 * nodes**2 - 1))) / (weights @ density)
    assert abs(mean - f_quadrupole(m)) < 1e-12


# --- projection of S and alpha_J from many-electron determinants
def one_body(h, states):
    index = {state: i for i, state in enumerate(states)}
    result = np.zeros((len(states), len(states)))
    for col, state in enumerate(states):
        for pos, q in enumerate(state):
            rest = state[:pos] + state[pos + 1:]
            for p in np.nonzero(h[:, q])[0]:
                p = int(p)
                if p in rest:
                    continue
                place = sum(r < p for r in rest)
                new = rest[:place] + (p,) + rest[place:]
                result[index[new], col] += (-1)**(pos + place) * h[p, q]
    return result


l_ops, s_ops = angular(3), angular(0.5)
worst_many = 0.0
for n in (2, 3, 11, 12):
    ion = hund_ion(n)
    states = list(combinations(range(14), n))
    Lz = one_body(np.kron(l_ops[2], np.eye(2)), states)
    Lp = one_body(np.kron(l_ops[3], np.eye(2)), states)
    Sz = one_body(np.kron(np.eye(7), s_ops[2]), states)
    Sp = one_body(np.kron(np.eye(7), s_ops[3]), states)
    quad1 = np.diag([f_quadrupole(m) for m in np.diag(l_ops[2])])
    Q = one_body(np.kron(quad1, np.eye(2)), states)
    unit = np.eye(len(states))
    Jz, Jp = Lz + Sz, Lp + Sp
    penalty = (Jz - ion["J"] * unit) @ (Jz - ion["J"] * unit)
    for z, p, q in ((Lz, Lp, ion["L"]), (Sz, Sp, ion["S"]),
                    (Jz, Jp, ion["J"])):
        dev = p.T @ p + z @ z + z - q * (q + 1) * unit
        penalty += dev @ dev
    values, vectors = np.linalg.eigh(penalty)
    assert abs(values[0]) < 1e-6 and values[1] > 0.1
    v, J = vectors[:, 0], ion["J"]
    err_s = abs(v @ Sz @ v - (ion["g"] - 1) * J)
    err_q = abs(v @ Q @ v - ion["alpha"] * J * (2 * J - 1))
    worst_many = max(worst_many, err_s, err_q)
assert worst_many < 1e-7


# --- spin polarisation of a whole LS multiplet
def s_diagonalized(L, S, lam, T, B=0.1):
    lo, so = angular(L), angular(S)
    big_l = [np.kron(x, np.eye(len(so[2]))) for x in lo[:3]]
    big_s = [np.kron(np.eye(len(lo[2])), x) for x in so[:3]]
    H = lam * sum(x @ y for x, y in zip(big_l, big_s))
    H = H + MUB_CM * B * (big_l[2] + 2 * big_s[2])
    E, V = np.linalg.eigh(H)
    w = np.exp(-(E - E[0]) / (K_CM * T))
    spin = np.einsum("ik,ij,jk->k", V.conj(), big_s[2], V).real
    return -(w @ spin) / w.sum() * 3 * K_CM * T / (MUB_CM * B)


def s_multilevel(L, S, lam, T):
    levels = np.arange(abs(L - S), L + S + 0.5)
    E = lam * levels * (levels + 1) / 2
    boltz = np.exp(-(E - E.min()) / (K_CM * T))
    up, previous = [], 0.0
    for J in levels:
        diagonal = (lande(L, S, J) - 1)**2 * J * (J + 1)
        previous = (2*J + 1) / 3 * (S * (S + 1) - diagonal) - previous
        up.append(previous)
    assert abs(up[-1]) < 1e-9        # no level above J = L+S
    total = norm = 0.0
    for i, J in enumerate(levels):
        g = lande(L, S, J)
        term = g * (g - 1) * J * (J + 1) / (3 * K_CM * T)
        if i + 1 < len(levels):
            term += 2 * up[i] / ((2*J + 1) * (E[i + 1] - E[i]))
        if i > 0:
            term += 2 * up[i - 1] / ((2*J + 1) * (E[i - 1] - E[i]))
        total += (2*J + 1) * boltz[i] * term
        norm += (2*J + 1) * boltz[i]
    return 3 * K_CM * T * total / norm


ZETA = 1500.0
for ion in IONS.values():
    L, S = ion["L"], ion["S"]
    lam = (1 if ion["n"] < 7 else -1) * ZETA / (2 * S)
    ion["s_full"] = s_multilevel(L, S, lam, TEMP)
    direct = s_diagonalized(L, S, lam, TEMP)
    assert abs(direct - ion["s_full"]) < 2e-4 * max(1, abs(direct))
    isolated = s_diagonalized(L, S, lam * 1e5, TEMP)
    assert abs(isolated - ion["s"]) < 3e-3
E1_EU = ZETA / (2 * IONS["Eu"]["S"])


# --- thermal response of one level in an axial crystal field
def thermal_J(ion, a, field, T):
    J = ion["J"]
    jx, jy, jz, _ = angular(J)
    H = ion["alpha"] * a * (3 * jz @ jz - J * (J + 1) * np.eye(len(jz)))
    H = H + ion["g"] * MUB_CM * (field[0]*jx + field[1]*jy + field[2]*jz)
    E, V = np.linalg.eigh(H)
    w = np.exp(-(E - E[0]) / (K_CM * T))
    rho = (V * (w / w.sum())) @ V.conj().T
    return np.array([np.trace(rho @ op).real for op in (jx, jy, jz)])


def delta_chi(ion, a, T):
    """Axial susceptibility anisotropy in m^3 per ion."""
    return (-const.mu_0 * MUB**2 * ion["raw"] * a * WAVENUMBER
            / (10 * (const.k * T)**2))


SERIES = ["Ce", "Pr", "Nd", "Tb", "Dy", "Ho", "Er", "Tm", "Yb"]
for name in SERIES:
    ion, B, a = IONS[name], 0.01, 0.5
    chi = [-const.mu_0 * ion["g"] * MUB / B
           * thermal_J(ion, a, B * np.eye(3)[k], TEMP)[k] for k in range(3)]
    curie = (const.mu_0 * (ion["g"] * MUB)**2 * ion["J"] * (ion["J"] + 1)
             / (3 * const.k * TEMP))
    anisotropy = chi[2] - chi[0]
    assert abs(anisotropy / delta_chi(ion, a, TEMP) - 1) < 3e-3
    assert abs(sum(chi) - 3 * curie) < 1e-2 * abs(anisotropy)

# --- shifts by explicit orientational average
A_MHZ, R_ANG, THETA, A_CF = 0.05, 5.0, 30.0, 20.0
A_JOULE, R = A_MHZ * 1e6 * const.h, R_ANG * 1e-10
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(3)
DIRECTIONS = [(wt / 12, np.array([np.sqrt(1 - c*c) * np.cos(p),
                                  np.sqrt(1 - c*c) * np.sin(p), c]))
              for c, wt in zip(cos_nodes, cos_weights)
              for p in 2 * np.pi * np.arange(6) / 6]


def shifts(name, a=A_CF, theta=THETA, T=TEMP, B=1.0):
    """Contact and pseudocontact shift in ppm."""
    ion, t = IONS[name], np.radians(theta)
    u = np.array([np.sin(t), 0.0, np.cos(t)])
    contact = dipolar = 0.0
    for weight, n in DIRECTIONS:
        Jav = thermal_J(ion, a, B * n, T)
        spin, moment = (ion["g"] - 1) * Jav, -ion["g"] * MUB * Jav
        contact -= weight * A_JOULE * (n @ spin) / (const.hbar * GAMMA * B)
        local = const.mu_0 / (4*np.pi * R**3) * (3*u*(u @ moment) - moment)
        dipolar += weight * (n @ local) / B
    return np.array([contact, dipolar]) * 1e6


def angle_factor(theta):
    return 3 * np.cos(np.radians(theta))**2 - 1


def G_theory(a):
    return (-const.mu_0 * MUB**2 * a * WAVENUMBER * RAW_DY / 100
            * angle_factor(THETA)
            / (120 * np.pi * R**3 * (const.k * TEMP)**2) * 1e6)


F_TRUE = A_JOULE * MUB / (3 * const.k * TEMP * const.hbar * GAMMA) * 1e6
G_TRUE = G_theory(A_CF)
s = np.array([IONS[x]["s"] for x in SERIES])
C = np.array([IONS[x]["C"] for x in SERIES])
parts = np.array([shifts(x) for x in SERIES])
total = parts.sum(axis=1)
assert np.all(abs(parts[:, 0] / (F_TRUE * s) - 1) < 0.02)
assert np.all(abs(parts[:, 1] / (G_TRUE * C) - 1) < 0.05)
hot = shifts("Dy", T=2 * TEMP)
ratio_T = parts[SERIES.index("Dy")] / hot
assert abs(ratio_T[0] - 2) < 0.04 and abs(ratio_T[1] - 4) < 0.12


def line_one(delta, sel=slice(None)):
    slope, intercept = np.polyfit((C / s)[sel], (delta / s)[sel], 1)
    return intercept, slope                    # F, G


def line_two(delta):
    slope, intercept = np.polyfit(s / C, delta / C, 1)
    return slope, intercept                    # F, G


fit1, fit2 = line_one(total), line_two(total)
for F_fit, G_fit in (fit1, fit2):
    assert abs(F_fit / F_TRUE - 1) < 0.05
    assert abs(G_fit / G_TRUE - 1) < 0.05

A_STRONG = 200.0
strong = np.array([shifts(x, a=A_STRONG).sum() for x in SERIES])
strong1, strong2 = line_one(strong), line_two(strong)
assert abs(strong1[0] - F_TRUE) > abs(fit1[0] - F_TRUE)

# --- late ions with another angle, or with another crystal field
early, late = slice(0, 3), slice(3, None)
THETA_LATE, CF_SCALE = 40.0, 1.5
bent, scaled = total.copy(), total.copy()
for i in range(3, len(SERIES)):
    bent[i] = shifts(SERIES[i], theta=THETA_LATE).sum()
    scaled[i] = shifts(SERIES[i], a=CF_SCALE * A_CF).sum()
early_fit = line_one(total, early)
late_fits = [line_one(d, late) for d in (total, bent, scaled)]
expected = [1.0, angle_factor(THETA_LATE) / angle_factor(THETA), CF_SCALE]
for (F_fit, G_fit), target in zip(late_fits, expected):
    assert abs(G_fit / early_fit[1] / target - 1) < 0.06
    assert abs(F_fit / F_TRUE - 1) < 0.06

# --- report
print(f"T = {TEMP:.0f} K, kT = {K_CM*TEMP:.2f} cm^-1")
print(f"Spin-orbit parameter (table) = {ZETA:.0f} cm^-1")
print(f"Eu: first excited level at {E1_EU:.1f} cm^-1")
print("Ion  L  S  J  g_J  s(one level)  s(multilevel)  alpha_J  C")
for name, ion in IONS.items():
    c_text = "n/a" if name in ("Sm", "Eu") else f"{ion['C'] + 0.0:.2f}"
    g_text = "n/a" if ion["J"] == 0 else f"{ion['g']:.4f}"
    a_text = "n/a" if ion["J"] == 0 else f"{ion['alpha'] + 0.0:.6f}"
    print(f"{name} {ion['L']:.0f} {ion['S']:.1f} {ion['J']:.1f} {g_text} "
          f"{ion['s'] + 0.0:.3f} {ion['s_full']:.3f} {a_text} {c_text}")
dy = IONS["Dy"]
print(f"Dy <Sz> at 1 T = {-MUB_CM*dy['s']/(3*K_CM*TEMP):.5f}")
print(f"Dy g^2 X(4X-3) alpha_J = {dy['raw']:.3f}")
print(f"Dy delta chi (formula) = {delta_chi(dy, A_CF, TEMP):.3e} m^3")
print(f"A/h = {A_MHZ} MHz, r = {R_ANG} angstrom, theta = {THETA} deg")
print(f"a = {A_CF} cm^-1, 3cos^2(theta)-1 = {angle_factor(THETA):.4f}")
print("Ion contact/ppm pseudocontact/ppm total/ppm")
print("    then C/s, total/s in ppm, s/C, total/C in ppm")
for i, name in enumerate(SERIES):
    print(f"{name} {parts[i,0]:.3f} {parts[i,1]:.3f} {total[i]:.3f} | "
          f"{C[i]/s[i]:.3f} {total[i]/s[i]:.4f} "
          f"{s[i]/C[i]:.3f} {total[i]/C[i]:.4f}")
print(f"Microscopic F, G = {F_TRUE:.4f}, {G_TRUE:.4f} ppm")
print(f"Line delta/s: F, G = {fit1[0]:.4f}, {fit1[1]:.4f} ppm")
print(f"Line delta/C: F, G = {fit2[0]:.4f}, {fit2[1]:.4f} ppm")
print(f"Dy shift ratios 300 K/600 K: contact {ratio_T[0]:.3f}, "
      f"pseudocontact {ratio_T[1]:.3f}")
print(f"Strong field a = {A_STRONG:.0f} cm^-1, "
      f"first-order G = {G_theory(A_STRONG):.4f} ppm")
print(f"  line delta/s: F, G = {strong1[0]:.4f}, {strong1[1]:.4f} ppm")
print(f"  line delta/C: F, G = {strong2[0]:.4f}, {strong2[1]:.4f} ppm")
print(f"Ce-Nd line: F, G = {early_fit[0]:.4f}, {early_fit[1]:.4f} ppm")
labels = ("unchanged", f"theta {THETA_LATE:.0f} deg", f"a x {CF_SCALE}")
for label, fit, target in zip(labels, late_fits, expected):
    print(f"Tb-Yb, {label}: F, G = {fit[0]:.4f}, {fit[1]:.4f} ppm; "
          f"G ratio {fit[1]/early_fit[1]:.3f} (expected {target:.3f})")
print(f"Largest error, determinant test = {worst_many:.1e}")
print("PASS")
```

Running it gives:

```
T = 300 K, kT = 208.51 cm^-1
Spin-orbit parameter (table) = 1500 cm^-1
Eu: first excited level at 250.0 cm^-1
Ion  L  S  J  g_J  s(one level)  s(multilevel)  alpha_J  C
Ce 3 0.5 2.5 0.8571 -1.071 -1.026 -0.057143 -6.48
Pr 5 1.0 4.0 0.8000 -3.200 -3.067 -0.021010 -11.42
Nd 6 1.5 4.5 0.7273 -4.909 -4.620 -0.006428 -4.45
Sm 5 2.5 2.5 0.2857 -1.786 -0.100 0.041270 n/a
Eu 3 3.0 0.0 n/a 0.000 10.554 n/a n/a
Gd 0 3.5 3.5 2.0000 31.500 31.500 0.000000 0.00
Tb 3 3.0 6.0 1.5000 31.500 31.911 -0.010101 -86.86
Dy 5 2.5 7.5 1.3333 28.333 28.642 -0.006349 -100.00
Ho 6 2.0 8.0 1.2500 22.500 22.709 -0.002222 -39.29
Er 6 1.5 7.5 1.2000 15.300 15.433 0.002540 32.40
Tm 5 1.0 6.0 1.1667 8.167 8.244 0.010101 52.54
Yb 3 0.5 3.5 1.1429 2.571 2.605 0.031746 21.61
Dy <Sz> at 1 T = -0.02115
Dy g^2 X(4X-3) alpha_J = -181.333
Dy delta chi (formula) = 4.539e-32 m^3
A/h = 0.05 MHz, r = 5.0 angstrom, theta = 30.0 deg
a = 20.0 cm^-1, 3cos^2(theta)-1 = 1.2500
Ion contact/ppm pseudocontact/ppm total/ppm
    then C/s, total/s in ppm, s/C, total/C in ppm
Ce -0.939 0.788 -0.151 | 6.050 0.1406 0.165 0.0232
Pr -2.805 1.389 -1.416 | 3.569 0.4425 0.280 0.1240
Nd -4.303 0.538 -3.764 | 0.907 0.7668 1.102 0.8450
Tb 27.607 10.569 38.177 | -2.757 1.2120 -0.363 -0.4395
Dy 24.832 12.165 36.997 | -3.529 1.3058 -0.283 -0.3700
Ho 19.720 4.750 24.470 | -1.746 1.0875 -0.573 -0.6228
Er 13.409 -3.884 9.526 | 2.118 0.6226 0.472 0.2940
Tm 7.158 -6.254 0.903 | 6.434 0.1106 0.155 0.0172
Yb 2.254 -2.569 -0.316 | 8.403 -0.1228 0.119 -0.0146
Microscopic F, G = 0.8765, -0.1204 ppm
Line delta/s: F, G = 0.8780, -0.1202 ppm
Line delta/C: F, G = 0.8769, -0.1207 ppm
Dy shift ratios 300 K/600 K: contact 2.000, pseudocontact 4.021
Strong field a = 200 cm^-1, first-order G = -1.2039 ppm
  line delta/s: F, G = 1.0395, -1.1540 ppm
  line delta/C: F, G = 0.9186, -1.2174 ppm
Ce-Nd line: F, G = 0.8772, -0.1218 ppm
Tb-Yb, unchanged: F, G = 0.8806, -0.1197 ppm; G ratio 0.983 (expected 1.000)
Tb-Yb, theta 40 deg: F, G = 0.8789, -0.0728 ppm; G ratio 0.598 (expected 0.608)
Tb-Yb, a x 1.5: F, G = 0.8858, -0.1790 ppm; G ratio 1.470 (expected 1.500)
Largest error, determinant test = 1.3e-15
PASS
```
